**Local mode of a light substitutional atom in a monatomic chain**

A chain of atoms of mass $M$ with equal springs $K$ has its band top at $\omega_m^2=4K/M$. One atom of mass $(1-\epsilon)M$, with $0<\epsilon<1$ and unchanged springs, gives one localised mode at $\omega_L^2=\omega_m^2/(1-\epsilon^2)$, whose amplitude changes by the factor $-q=-(1-\epsilon)/(1+\epsilon)$ from site to site. The program diagonalises chains of 1201 atoms and asserts the frequency, shape and kinetic-energy share for five values of $\epsilon$ from 0.01 to 0.9, and the absence of a mode above the band for three heavier atoms. It also asserts the Green-function condition with the band average done as a sum over wavevectors, and the Rayleigh quotient with explicit sums. For carbon in silicon, with a rough band top of 520 cm⁻¹, the output gives a line at 634 cm⁻¹ and a shift of −17.9 cm⁻¹ when the carbon mass goes from 12 u to 13 u. Changing the two defect springs by 10% moves the line by about 30 cm⁻¹. A scalar cubic lattice with the same band top gives 594 cm⁻¹ and needs a mass reduction of at least 0.33 for a mode to appear.

## Numerical verification

```python
# Localised vibration of a light substitutional atom in a monatomic chain.
# Host mass M, equal springs K, defect mass (1-eps)*M, band top wm^2 = 4K/M.
# Result under test, for every 0 < eps < 1: exactly one localised mode, with
#   w^2 = wm^2/(1-eps^2),  u_n = u_0*(-q)^|n|,  q = (1-eps)/(1+eps).
# Chain calculations use K = M = 1, so that wm^2 = 4.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, i0e

HALF = 600
SITES = 2 * HALF + 1
CENTRE = HALF


def chain_modes(masses, springs, count=None):
    """Highest `count` modes (all if None) of a chain between fixed walls.
    springs[i] is the spring to the left of atom i."""
    diagonal = (springs[:-1] + springs[1:]) / masses
    off = -springs[1:-1] / np.sqrt(masses[:-1] * masses[1:])
    if count is None:
        return eigh_tridiagonal(diagonal, off)
    n = len(masses)
    return eigh_tridiagonal(diagonal, off, select='i',
                            select_range=(n - count, n - 1))


def defect_chain(eps):
    masses = np.ones(SITES)
    masses[CENTRE] = 1 - eps
    return masses, np.ones(SITES + 1)


def ratio_formula(eps):
    return 1 / np.sqrt(1 - eps**2)


def decay_formula(eps):
    return (1 - eps) / (1 + eps)


# Diagonalised chains against the formulas, from weak to strong defects
table = []
for eps in (0.01, 0.05, 0.2, 0.5, 0.9):
    masses, springs = defect_chain(eps)
    lam, vec = chain_modes(masses, springs, 2)
    assert lam[1] > 4 and lam[0] < 4          # exactly one above the band
    rise = lam[1] / 4 - 1
    assert abs(rise / (ratio_formula(eps)**2 - 1) - 1) < 1e-6
    u = vec[:, 1] / np.sqrt(masses)
    shape = u[CENTRE:CENTRE + 6] / u[CENTRE]
    assert np.allclose(shape, (-decay_formula(eps))**np.arange(6), atol=1e-6)
    assert np.allclose(u, u[::-1], atol=1e-6)
    share = vec[CENTRE, 1]**2
    assert abs(share - 2 * eps / (1 + eps)) < 1e-6
    table.append((eps, np.sqrt(lam[1] / 4), -shape[1], share))

# Weak-defect and very-light-atom limits, from the diagonalised chains
weak_rise = table[0][1] - 1
weak_length = -1 / np.log(table[0][2])
assert abs(weak_rise / (0.01**2 / 2) - 1) < 1e-3
assert abs(weak_length * 2 * 0.01 - 1) < 1e-3
lam_light = chain_modes(*defect_chain(0.999), 1)[0][0]
assert abs(lam_light * 0.001 / 2 - 1) < 1e-3

# Heavier atoms leave no mode above the band
for eps in (-0.05, -0.3, -2.0):
    assert chain_modes(*defect_chain(eps), 1)[0][0] < 4
heavy_vec = chain_modes(*defect_chain(-0.3))[1]
assert np.max(np.sum(heavy_vec**4, axis=0)) < 0.005   # all modes extended

# Green-function condition, with the band average done as a sum over k
k = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
band = np.sin(k / 2)**2                      # host w_k^2/wm^2


def band_average(x):                         # x = w^2/wm^2 > 1
    return np.mean(x / (x - band))


for x in (1.001, 1.1, 3.0):
    assert abs(band_average(x) * np.sqrt(1 - 1 / x) - 1) < 1e-9
for eps in (0.05, 0.3, 0.8):
    root = brentq(lambda x: eps * band_average(x) - 1, 1.0001, 50, xtol=1e-13)
    assert abs(root - ratio_formula(eps)**2) < 1e-9

# Rayleigh quotient of the trial shape (-q)^|n|, by explicit sums
site = np.arange(-2000, 2001)


def rayleigh(q, eps):                        # in units of wm^2
    u = np.where(site % 2 == 0, 1.0, -1.0) * q**np.abs(site)
    inertia = np.sum(u**2) - eps             # u_0 = 1
    return np.sum(np.diff(u)**2) / inertia / 4


for eps in (0.05, 0.1, 0.4):
    for q in (0.3, 0.7, 0.95):
        closed = (1 + q)**2 / (2 * (1 + q**2 - eps * (1 - q**2)))
        assert abs(rayleigh(q, eps) - closed) < 1e-10
    edge = (1 - 2 * eps) / (1 + 2 * eps)     # where 1-q = 2*eps*(1+q)
    assert rayleigh(edge + 0.01, eps) > 1 > rayleigh(edge - 0.01, eps)
    best = minimize_scalar(lambda q: -rayleigh(q, eps), bounds=(0.01, 0.99),
                           method='bounded', options={'xatol': 1e-9})
    assert abs(best.x - decay_formula(eps)) < 1e-5
    assert abs(-best.fun - ratio_formula(eps)**2) < 1e-9

# Worked example: carbon in silicon, rough band top
mass_si, mass_c, mass_c13, mass_si30 = 28.09, 12.00, 13.00, 30.0   # u
top_cm = 520.0                                                  # cm^-1
eps_c = 1 - mass_c / mass_si
eps_13 = 1 - mass_c13 / mass_si
q_c = decay_formula(eps_c)
line = top_cm * ratio_formula(eps_c)
line_13 = top_cm * ratio_formula(eps_13)


def to_cm(lam):
    return top_cm * np.sqrt(lam / 4)


masses, springs = defect_chain(eps_c)
lam_all, vec_all = chain_modes(masses, springs)
assert abs(to_cm(lam_all[-1]) - line) < 1e-6
ipr = np.sum(vec_all**4, axis=0)
assert ipr[-1] > 0.3 and np.max(ipr[:-1]) < 0.005   # one localised mode only
share_c = vec_all[CENTRE, -1]**2
lam_13 = chain_modes(*defect_chain(eps_13), 1)[0][0]
assert abs(to_cm(lam_13) - line_13) < 1e-6
step = 1e-4                                  # relative change of defect mass
lam_up, lam_down = [chain_modes(*defect_chain(1 - (1 - eps_c) * (1 + s)), 1)[0][0]
                    for s in (step, -step)]
slope = 0.5 * np.log(lam_up / lam_down) / (2 * step)
assert abs(slope + eps_c / (1 + eps_c)) < 1e-6
assert abs(slope + share_c / 2) < 1e-6

omega_top = 2 * np.pi * const.c * 100 * top_cm
omega_line = 2 * np.pi * const.c * 100 * line
spring_si = mass_si * const.atomic_mass * omega_top**2 / 4      # N/m
fixed_cm = np.sqrt(2 * spring_si / (mass_c * const.atomic_mass)) / (
    2 * np.pi * const.c * 100)
mev = const.h * const.c * 100 / const.e * 1000

# Neglected: changed springs, heavy neighbour isotope, second defect
spring_lines = []
for factor in (0.9, 1.1):
    changed = springs.copy()
    changed[CENTRE:CENTRE + 2] = factor
    spring_lines.append(to_cm(chain_modes(masses, changed, 1)[0][0]))
isotope_masses = masses.copy()
isotope_masses[CENTRE + 1] = mass_si30 / mass_si
neighbour_shift = to_cm(chain_modes(isotope_masses, springs, 1)[0][0]) - line
pair_masses = masses.copy()
pair_masses[CENTRE + 10] = 1 - eps_c
pair = to_cm(chain_modes(pair_masses, springs, 2)[0])
pair_split = pair[1] - pair[0]
concentration = 1e17                                            # cm^-3
spacing_nm = concentration**(-1 / 3) * 1e7


# For comparison: a scalar simple cubic lattice with the same band top.
# It is a toy lattice and does not show what three dimensions do in silicon.
# z = M w^2/(2K), band 0 <= z <= 6.
def cubic_average(z):
    value = quad(lambda t: np.exp(-(z - 6) * t) * i0e(t)**3, 0, np.inf,
                 limit=400)[0]
    return z * value


watson = np.sqrt(6) / (96 * np.pi**3) * np.prod(gamma(np.array([1, 5, 7, 11]) / 24))
assert abs(cubic_average(6.0) / 6 - watson) < 1e-5
eps_threshold = 1 / cubic_average(6.0)
z_c = brentq(lambda z: eps_c * cubic_average(z) - 1, 6.01, 40)
line_cubic = top_cm * np.sqrt(z_c / 6)
L = 10
ring = 2 * np.eye(L) - np.roll(np.eye(L), 1, axis=0) - np.roll(np.eye(L), -1, axis=0)
one = np.eye(L)
cubic = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
         + np.kron(np.kron(one, one), ring))
weight = np.ones(L**3)
weight[0] = 1 / np.sqrt(1 - eps_c)
top_cubic = np.linalg.eigvalsh(weight[:, None] * cubic * weight[None, :])[-1]
assert abs(top_cubic / (2 * z_c) - 1) < 1e-5

# Neglected: anharmonic bonds, within the local mode alone (Morse bonds).
# The mode amplitude is the displacement of the defect atom.
bond_ev = 2.3                                                   # rough
morse_range = np.sqrt(spring_si / (2 * bond_ev * const.e))      # 1/m
n = np.arange(30)
right = -(1 + q_c) * (-q_c)**n
stretch = np.concatenate([right, -right])
mode_mass = const.atomic_mass * (mass_c + 2 * mass_si * np.sum(q_c**(2 * n[1:])))
unit = np.sqrt(const.hbar / (mode_mass * omega_line))
h = 0.1
grid = h * np.arange(-65, 66)
diff = np.subtract.outer(np.arange(len(grid)), np.arange(len(grid)))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2 * np.where(diff % 2 == 0, 1.0, -1.0) / safe**2) / (2 * h**2)


def mode_gap(a):                             # first gap / (hbar*omega_line)
    depth = spring_si / (2 * a**2)
    bonds = np.expm1(-a * unit * np.outer(grid, stretch))**2
    potential = depth * np.sum(bonds, axis=1) / (const.hbar * omega_line)
    levels = np.linalg.eigvalsh(kinetic + np.diag(potential))
    return levels[1] - levels[0]


assert abs(mode_gap(morse_range * 1e-3) - 1) < 1e-6   # harmonic limit
anharmonic_shift = (mode_gap(morse_range) - 1) * line
zero_point_pm = unit / np.sqrt(2) * 1e12
occupation = 1 / np.expm1(const.hbar * omega_line / (const.k * 300))

print("Diagonalised chain of", SITES, "atoms:")
for eps, ratio, q, share in table:
    print(f"eps={eps:.2f}: w/wm={ratio:.6f}, q={q:.5f}, kinetic share={share:.4f}")
print(f"eps=0.01: decay length = {weak_length:.2f} sites")
print("Example: carbon in silicon")
print(f"host mass = {mass_si:.2f} u")
print(f"defect mass = {mass_c:.2f} u")
print(f"band top (rough input) = {top_cm:.0f} cm^-1")
print(f"mass reduction eps = {eps_c:.4f}")
print(f"host spring K = {spring_si:.1f} N/m")
print(f"decay factor q = {q_c:.4f}")
print(f"u_1/u_0 = {-q_c:.4f}, u_2/u_0 = {q_c**2:.4f}")
print(f"decay length = {-1 / np.log(q_c):.3f} sites")
print(f"w_L/w_m = {ratio_formula(eps_c):.4f}")
print(f"local mode = {line:.1f} cm^-1 = {line * mev:.1f} meV")
print(f"rise above band top = {line - top_cm:.1f} cm^-1")
print(f"defect share of kinetic energy = {share_c:.4f}")
print(f"d ln w_L / d ln M' = {slope:.4f}")
print(f"carbon between fixed neighbours = {fixed_cm:.1f} cm^-1")
print(f"line for defect mass {mass_c13:.2f} u = {line_13:.1f} cm^-1")
print(f"isotope shift = {line_13 - line:.1f} cm^-1")
print("Neglected effects")
print(f"two defect springs -10 %: line = {spring_lines[0]:.1f} cm^-1")
print(f"two defect springs +10 %: line = {spring_lines[1]:.1f} cm^-1")
print(f"scalar cubic lattice: line = {line_cubic:.1f} cm^-1")
print(f"scalar cubic lattice: threshold eps = {eps_threshold:.4f}")
print(f"one neighbour of mass {mass_si30:.0f} u: shift = {neighbour_shift:.2f} cm^-1")
print(f"second carbon 10 sites away: splitting = {pair_split:.1e} cm^-1")
print(f"mean spacing at {concentration:.0e} cm^-3 = {spacing_nm:.1f} nm")
print(f"thermal occupation at 300 K = {occupation:.4f}")
print(f"bond energy (rough input) = {bond_ev:.1f} eV")
print(f"Morse range parameter = {morse_range * 1e-9:.1f} nm^-1")
print(f"zero-point rms displacement of carbon, local mode alone = {zero_point_pm:.2f} pm")
print(f"anharmonic shift, local mode alone = {anharmonic_shift:.1f} cm^-1")
print("no test failed")
```

It prints:

```
Diagonalised chain of 1201 atoms:
eps=0.01: w/wm=1.000050, q=0.98020, kinetic share=0.0198
eps=0.05: w/wm=1.001252, q=0.90476, kinetic share=0.0952
eps=0.20: w/wm=1.020621, q=0.66667, kinetic share=0.3333
eps=0.50: w/wm=1.154701, q=0.33333, kinetic share=0.6667
eps=0.90: w/wm=2.294157, q=0.05263, kinetic share=0.9474
eps=0.01: decay length = 50.00 sites
Example: carbon in silicon
host mass = 28.09 u
defect mass = 12.00 u
band top (rough input) = 520 cm^-1
mass reduction eps = 0.5728
host spring K = 111.9 N/m
decay factor q = 0.2716
u_1/u_0 = -0.2716, u_2/u_0 = 0.0738
decay length = 0.767 sites
w_L/w_m = 1.2200
local mode = 634.4 cm^-1 = 78.7 meV
rise above band top = 114.4 cm^-1
defect share of kinetic energy = 0.7284
d ln w_L / d ln M' = -0.3642
carbon between fixed neighbours = 562.6 cm^-1
line for defect mass 13.00 u = 616.5 cm^-1
isotope shift = -17.9 cm^-1
Neglected effects
two defect springs -10 %: line = 604.5 cm^-1
two defect springs +10 %: line = 663.2 cm^-1
scalar cubic lattice: line = 594.3 cm^-1
scalar cubic lattice: threshold eps = 0.3297
one neighbour of mass 30 u: shift = -2.49 cm^-1
second carbon 10 sites away: splitting = 1.4e-03 cm^-1
mean spacing at 1e+17 cm^-3 = 21.5 nm
thermal occupation at 300 K = 0.0501
bond energy (rough input) = 2.3 eV
Morse range parameter = 12.3 nm^-1
zero-point rms displacement of carbon, local mode alone = 4.02 pm
anharmonic shift, local mode alone = 4.1 cm^-1
no test failed
```
